# Phase-Averaged Transmission Through Two Lossless Interfaces and Additive Reflection-to-Transmission Ratios: a numerical check

```python
# RESULT UNDER TEST
# Two lossless single-channel interfaces with transmissions T1, T2 and
# reflections R1 = 1-T1, R2 = 1-T2 enclose a lossless layer. The coherent
# transmission, averaged over a uniform round-trip phase theta, equals
#     T_mean = T1*T2/(1 - R1*R2)         (sum of bounce powers)
# so that (1 - T_mean)/T_mean = R1/T1 + R2/T2.
# rho = sqrt(R1*R2); Z = density * sound speed (acoustic impedance).
# Example: longitudinal phonons, GaN / thin Si / diamond, normal incidence.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.stats import unitary_group


def solve_two_scatterers(S1, S2, theta_path, pass_power=1.0):
    """Solve the amplitude equations; return transmitted, reflected power.
    S = [[r, t'], [t, r']]; pass_power = power surviving one layer pass."""
    theta_path = np.atleast_1d(theta_path)
    p = np.sqrt(pass_power) * np.exp(0.5j * theta_path)
    n = len(theta_path)
    M = np.zeros((n, 4, 4), complex)   # unknowns: back, A, B, out
    M[:, range(4), range(4)] = 1.0
    M[:, 0, 2] = -S1[0, 1]
    M[:, 1, 2] = -S1[1, 1]
    M[:, 2, 1] = -p**2 * S2[0, 0]
    M[:, 3, 1] = -p * S2[1, 0]
    # row 1 fixes A, row 2 fixes B
    rhs = np.zeros((n, 4, 1), complex)
    rhs[:, 0, 0] = S1[0, 0]
    rhs[:, 1, 0] = S1[1, 0]
    x = np.linalg.solve(M, rhs)[:, :, 0]
    return abs(x[:, 3])**2, abs(x[:, 0])**2


def solve_film(Za, Zf, Zb, theta):
    """Transmission from continuity of displacement and stress."""
    theta = np.atleast_1d(theta)
    e = np.exp(0.5j * theta)
    n = len(theta)
    M = np.zeros((n, 4, 4), complex)   # unknowns: r, A, B, tau
    M[:, 0, :3] = [-1, 1, 1]
    M[:, 1, :3] = [Za, Zf, -Zf]
    M[:, 2, 1], M[:, 2, 2], M[:, 2, 3] = e, 1 / e, -1
    M[:, 3, 1], M[:, 3, 2], M[:, 3, 3] = Zf * e, -Zf / e, -Zb
    rhs = np.zeros((n, 4, 1), complex)
    rhs[:, 0, 0] = 1
    rhs[:, 1, 0] = Za
    tau = np.linalg.solve(M, rhs)[:, 3, 0]
    return Zb / Za * abs(tau)**2


def bounce_powers(T1, T2, count):
    """Follow power bounce by bounce; list what leaves on the far side."""
    inside, leaving = T1, []
    for _ in range(count):
        leaving.append(inside * T2)
        inside = inside * (1 - T2) * (1 - T1)
    return np.array(leaving)


def mean_formula(T1, T2):
    return T1 * T2 / (1 - (1 - T1) * (1 - T2))


def interface_T(Za, Zb):
    return 4 * Za * Zb / (Za + Zb)**2


# ---- general test: random unitary scatterers, reciprocity not imposed ----
phases = 2 * np.pi * np.arange(4096) / 4096
rng = np.random.default_rng(7)
for _ in range(6):
    S1 = unitary_group.rvs(2, random_state=rng)
    S2 = unitary_group.rvs(2, random_state=rng)
    assert np.isclose(abs(S1[0, 0]), abs(S1[1, 1]), atol=1e-12)
    assert np.isclose(abs(S1[0, 1]), abs(S1[1, 0]), atol=1e-12)
    t1, t2 = abs(S1[1, 0])**2, abs(S2[1, 0])**2
    r1, r2 = 1 - t1, 1 - t2
    trans, refl = solve_two_scatterers(S1, S2, phases)
    assert np.allclose(trans + refl, 1, atol=1e-9)
    theta_full = phases + np.angle(S1[1, 1] * S2[0, 0])
    airy = t1 * t2 / abs(1 - np.sqrt(r1 * r2) * np.exp(1j * theta_full))**2
    assert np.allclose(trans, airy, atol=1e-9)
    assert abs(trans.mean() - bounce_powers(t1, t2, 20000).sum()) < 1e-8
    assert abs(trans.mean() - mean_formula(t1, t2)) < 1e-8
    assert np.isclose(refl.mean() / trans.mean(), r1 / t1 + r2 / t2,
                      rtol=1e-7)
    assert np.isclose((refl / trans).mean(), (r1 + r2) / (t1 * t2),
                      rtol=1e-7)
    assert np.isclose(np.log(trans).mean(), np.log(t1 * t2), atol=1e-7)

# ---- three equal interfaces: additivity fails for coherent averaging ----
T_each = 0.5
r_each = np.sqrt(1 - T_each)
interface = np.array([[1, r_each], [r_each, 1]]) / np.sqrt(T_each)
grid = 2 * np.pi * np.arange(256) / 256


def layer(theta):
    out = np.zeros((len(theta), 2, 2), complex)
    out[:, 0, 0] = np.exp(-0.5j * theta)
    out[:, 1, 1] = np.exp(0.5j * theta)
    return out


left = interface @ layer(grid) @ interface
right = layer(grid) @ interface
triple = np.einsum('aj,bj->ab', left[:, 0, :], right[:, :, 0])
T_three = np.mean(1 / abs(triple)**2)
T_pair = 1 / abs(left[:, 0, 0])**2
g_third = (1 - T_each) / T_each
T_three_additive = 1 / (1 + 3 * g_third)
assert np.isclose(T_three, np.mean(T_pair / (1 + g_third * T_pair)),
                  atol=1e-10)
assert T_three < T_three_additive - 0.01

# ---- example inputs (rough typical material values) ----
density = {'GaN': 6100.0, 'Si': 2330.0, 'diamond': 3500.0}    # kg/m3
speed = {'GaN': 8000.0, 'Si': 8400.0, 'diamond': 18000.0}     # m/s
top_freq = {'GaN': 10e12, 'Si': 12e12, 'diamond': 36e12}      # Hz
thickness = 14e-9
temperature = 400.0
f_low, f_high = 0.8e12, 2.0e12
f_mid = 0.5 * (f_low + f_high)
Z = {m: density[m] * speed[m] for m in density}
Zg, Zs, Zd = Z['GaN'], Z['Si'], Z['diamond']
T1, T2 = interface_T(Zg, Zs), interface_T(Zs, Zd)
R1, R2 = 1 - T1, 1 - T2
rho = np.sqrt(R1 * R2)
T_inc = mean_formula(T1, T2)
assert np.isclose(T1, solve_film(Zg, Zs, Zs, 0.7)[0], atol=1e-12)
assert np.isclose(T2, solve_film(Zs, Zd, Zd, 0.7)[0], atol=1e-12)


def theta_of(freq, d=thickness):
    return 4 * np.pi * freq * d / speed['Si']


# harmonics of the separately solved film transmission
curve = solve_film(Zg, Zs, Zd, grid)
harmonics = np.fft.fft(curve).real / len(grid)
assert np.allclose(harmonics[:8], T_inc * rho**np.arange(8), atol=1e-12)
T_max, T_min = curve.max(), curve.min()
assert np.isclose(T_max, T_inc * (1 + rho) / (1 - rho), atol=1e-12)
assert np.isclose(T_min, T_inc * (1 - rho) / (1 + rho), atol=1e-12)
T_direct = interface_T(Zg, Zd)
assert np.isclose(T_max, T_direct, atol=1e-12)   # half-wave film vanishes


def band_mean(fa, fb):
    f = np.linspace(fa, fb, 4001)
    return simpson(solve_film(Zg, Zs, Zd, theta_of(f)), x=f) / (fb - fa)


fringe = speed['Si'] / (2 * thickness)
T_band = band_mean(f_low, f_high)
assert abs((f_high - f_low) / fringe - 4) < 1e-9
assert abs(T_band - T_inc) < 1e-8


def window_bound(fa, fb):
    return 4 / (theta_of(fb) - theta_of(fa)) * np.log(1 / (1 - rho))


for start in np.linspace(0.8e12, 1.1e12, 6):
    for width in (0.15e12, 0.45e12, 0.9e12):
        error = abs(band_mean(start, start + width) / T_inc - 1)
        assert error <= window_bound(start, start + width)
T_partial = band_mean(1.0e12, 2.0e12)

# uneven thickness at one frequency, wide flat patches
spread = 1e-9
d_values = np.linspace(thickness - 8 * spread, thickness + 8 * spread, 4001)
gauss = np.exp(-0.5 * ((d_values - thickness) / spread)**2)
gauss /= simpson(gauss, x=d_values)
T_uneven = simpson(gauss * solve_film(Zg, Zs, Zd, theta_of(f_mid, d_values)),
                   x=d_values)
phase_spread = theta_of(f_mid, spread)
orders = np.arange(1, 40)
series = T_inc * (1 + 2 * np.sum(rho**orders * np.cos(orders
                  * theta_of(f_mid)) * np.exp(-0.5 * (orders
                  * phase_spread)**2)))
assert abs(T_uneven - series) < 1e-8
T_even = solve_film(Zg, Zs, Zd, theta_of(f_mid))[0]


# heat conductance of one channel
def mode_weight(f, temp=temperature):
    x = const.h * f / (const.k * temp)
    return const.k * x**2 * np.exp(x) / np.expm1(x)**2


def mode_energy(f, temp):
    return const.h * f / np.expm1(const.h * f / (const.k * temp))


slope = (mode_energy(f_mid, temperature + 0.5)
         - mode_energy(f_mid, temperature - 0.5))
assert np.isclose(slope, mode_weight(f_mid), rtol=1e-5)
freqs = np.linspace(f_low, f_high, 4001)
G_coherent = simpson(mode_weight(freqs)
                     * solve_film(Zg, Zs, Zd, theta_of(freqs)), x=freqs)
G_bounce = T_inc * simpson(mode_weight(freqs), x=freqs)
assert abs(G_coherent / G_bounce - 1) < 0.005   # weight is almost flat

# ---- neglected effects, sized for this example ----
free_path = 200e-9
survive = np.exp(-thickness / free_path)


def lossless_S(T):
    r, t = np.sqrt(1 - T), np.sqrt(T)
    return np.array([[r, t], [t, -r]], complex)


T_scatter = solve_two_scatterers(lossless_S(T1), lossless_S(T2), phases,
                                 survive)[0].mean()
assert np.isclose(T_scatter, T1 * T2 * survive / (1 - R1 * R2 * survive**2),
                  atol=1e-12)
assert (1 - T_scatter) / T_scatter > R1 / T1 + R2 / T2 + 0.01
roughness = 0.3e-9
k_film = 2 * np.pi * f_mid / speed['Si']
diffuse = 1 - np.exp(-(2 * k_film * roughness)**2)
Zdisp = {m: Z[m] * np.sqrt(1 - (f_high / top_freq[m])**2) for m in Z}
T_disp = mean_formula(interface_T(Zdisp['GaN'], Zdisp['Si']),
                      interface_T(Zdisp['Si'], Zdisp['diamond']))
blocked = 1 - (speed['GaN'] / speed['diamond'])**2
angle = np.linspace(0, np.pi / 2, 200001)
flux = np.sin(2 * angle)                       # cosine-weighted solid angle
outside = np.sin(angle) > speed['GaN'] / speed['diamond']
assert abs(flux[outside].sum() / flux.sum() - blocked) < 1e-4
f_top = min(top_freq.values())


def heat_density(f_thz):
    return f_thz**2 * mode_weight(f_thz * 1e12) / const.k


share = (quad(heat_density, f_low / 1e12, f_high / 1e12)[0]
         / quad(heat_density, 1e-6, f_top / 1e12)[0])

# ---- printed numbers ----
for m in Z:
    print(f"{m}: density {density[m]:.0f} kg/m3, speed {speed[m]:.0f} m/s, "
          f"Z {Z[m]/1e6:.2f} MPa s/m")
print(f"Si interlayer thickness: {thickness*1e9:.1f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Band: {f_low/1e12:.1f} to {f_high/1e12:.1f} THz")
print(f"Fringe spacing in frequency: {fringe/1e12:.3f} THz")
print(f"Fringes in band: {(f_high-f_low)/fringe:.2f}")
print(f"GaN/Si: T1 = {T1:.4f}, R1 = {R1:.4f}, R1/T1 = {R1/T1:.4f}")
print(f"Si/diamond: T2 = {T2:.4f}, R2 = {R2:.4f}, R2/T2 = {R2/T2:.4f}")
print(f"rho = sqrt(R1 R2): {rho:.4f}")
print("First three bounce contributions:",
      ", ".join(f"{b:.5f}" for b in bounce_powers(T1, T2, 3)))
print(f"Sum of ratios R1/T1 + R2/T2: {R1/T1+R2/T2:.4f}")
print(f"Transmission from bounce sum: {T_inc:.5f}")
print(f"Band mean of solved wave problem: {T_band:.5f}")
print(f"Ratio (1-T)/T from band mean: {(1-T_band)/T_band:.4f}")
print(f"Coherent extremes: min {T_min:.4f}, max {T_max:.4f}")
print(f"Direct GaN/diamond contact, T: {T_direct:.4f}")
print(f"Phase mean of the ratio R/T: {np.mean((1-curve)/curve):.4f}")
print(f"exp(phase mean of ln T): {np.exp(np.log(curve).mean()):.4f}")
print(f"Band 1.0 to 2.0 THz: fringes {1e12/fringe:.2f}, mean T "
      f"{T_partial:.5f}")
print(f"  relative error {100*(T_partial/T_inc-1):.2f} %, bound "
      f"{100*window_bound(1e12, 2e12):.2f} %")
print(f"At {f_mid/1e12:.1f} THz, even film: T = {T_even:.4f}")
print(f"  thickness spread {spread*1e9:.1f} nm: phase spread "
      f"{phase_spread:.3f} rad, mean T = {T_uneven:.4f}")
print(f"One-channel conductance, coherent: {G_coherent*1e12:.3f} pW/K")
print(f"One-channel conductance, bounce sum: {G_bounce*1e12:.3f} pW/K")
print(f"Three interfaces, each T = {T_each:.2f}: coherent mean "
      f"{T_three:.4f}, additive law {T_three_additive:.4f}")
print("Neglected effects:")
print(f"  assumed mean free path {free_path*1e9:.0f} nm: unscattered T "
      f"{T_scatter:.4f}, change {100*(T_scatter/T_inc-1):.1f} %")
print(f"  roughness {roughness*1e9:.1f} nm at {f_mid/1e12:.1f} THz: diffuse "
      f"part of internal reflection {100*diffuse:.0f} %")
print("  rough top frequencies (THz):",
      ", ".join(f"{m} {top_freq[m]/1e12:.0f}" for m in top_freq))
print(f"  dispersion estimate, assuming no weak interface bonds, at {f_high/1e12:.1f} THz: T {T_disp:.4f}, "
      f"change {100*(T_disp/T_inc-1):.2f} %")
print(f"  GaN longitudinal flux with no propagating longitudinal wave "
      f"in diamond: {100*blocked:.0f} %")
print(f"  band share of longitudinal heat below {f_top/1e12:.0f} THz "
      f"(Debye count): {100*share:.2f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
GaN: density 6100 kg/m3, speed 8000 m/s, Z 48.80 MPa s/m
Si: density 2330 kg/m3, speed 8400 m/s, Z 19.57 MPa s/m
diamond: density 3500 kg/m3, speed 18000 m/s, Z 63.00 MPa s/m
Si interlayer thickness: 14.0 nm
Temperature: 400 K
Band: 0.8 to 2.0 THz
Fringe spacing in frequency: 0.300 THz
Fringes in band: 4.00
GaN/Si: T1 = 0.8173, R1 = 0.1827, R1/T1 = 0.2236
Si/diamond: T2 = 0.7234, R2 = 0.2766, R2/T2 = 0.3824
rho = sqrt(R1 R2): 0.2248
First three bounce contributions: 0.59119, 0.02988, 0.00151
Sum of ratios R1/T1 + R2/T2: 0.6060
Transmission from bounce sum: 0.62267
Band mean of solved wave problem: 0.62267
Ratio (1-T)/T from band mean: 0.6060
Coherent extremes: min 0.3941, max 0.9839
Direct GaN/diamond contact, T: 0.9839
Phase mean of the ratio R/T: 0.7770
exp(phase mean of ln T): 0.5912
Band 1.0 to 2.0 THz: fringes 3.33, mean T 0.60206
  relative error -3.31 %, bound 4.86 %
At 1.4 THz, even film: T = 0.4635
  thickness spread 1.0 nm: phase spread 2.094 rad, mean T = 0.6070
One-channel conductance, coherent: 10.291 pW/K
One-channel conductance, bounce sum: 10.291 pW/K
Three interfaces, each T = 0.50: coherent mean 0.2236, additive law 0.2500
Neglected effects:
  assumed mean free path 200 nm: unscattered T 0.5766, change -7.4 %
  roughness 0.3 nm at 1.4 THz: diffuse part of internal reflection 33 %
  rough top frequencies (THz): GaN 10, Si 12, diamond 36
  dispersion estimate, assuming no weak interface bonds, at 2.0 THz: T 0.6204, change -0.37 %
  GaN longitudinal flux with no propagating longitudinal wave in diamond: 80 %
  band share of longitudinal heat below 10 THz (Debye count): 0.80 %
ALL CHECKS PASSED
```
